# Critical radius and threshold thickness for a crystal nucleus spanning an amorphous film: a numerical check

```python
"""
Crystal nucleus spanning an amorphous film of thickness t.
Result under test, for a cylinder of radius r:
    G(r) = 2 pi r t gamma - pi r^2 (g t - S)
    r* = gamma/(g - S/t),  G* = pi gamma^2 t^2/(g t - S),  t_c = S/g
g      free energy released per volume on crystallising (eV/nm^3)
gamma  crystal/amorphous wall energy (eV/nm^2)
s_i    crystal minus amorphous interface energy at face i; S = s_1 + s_2
For t < t_c no crystal of any shape lowers the energy if s_i <= gamma.
Energies in eV, lengths in nm.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.optimize import minimize_scalar, brentq

pi = np.pi
drive = 5.0
gamma = 2.0
amorphous_face = np.array([3.0, 4.0])    # lower face, upper face
crystal_face = np.array([4.6, 5.4])
thickness = 1.2
temperature = 800.0
excess = crystal_face - amorphous_face
S = excess.sum()
kB = const.k / const.e
eV_per_nm3 = const.e / 1e-27             # in J/m^3
eV_per_nm2 = const.e / 1e-18             # in J/m^2


# ---------- derived formulas ----------
def critical_radius(t, g=drive, wall=gamma):
    return wall / (g - S / t)


def cylinder_barrier(t, g=drive, wall=gamma):
    return pi * wall**2 * t**2 / (g * t - S)


t_c = S / drive


# ---------- cylinder: energy from the definition ----------
def film_energy(r, t, area=1.0e4):
    """Total energy of a film of given area holding a cylinder."""
    disc = pi * r**2
    return (-drive * disc * t + gamma * 2 * pi * r * t
            + crystal_face.sum() * disc
            + amorphous_face.sum() * (area - disc))


def nucleus_energy(r, t):
    return film_energy(r, t) - film_energy(0.0, t)


def numerical_maximum(t):
    res = minimize_scalar(lambda r: -nucleus_energy(r, t),
                          bounds=(1e-3, 50.0), method="bounded",
                          options={"xatol": 1e-9})
    return res.x, -res.fun


for t in (0.7, 0.9, thickness, 2.0):
    r_num, G_num = numerical_maximum(t)
    assert abs(r_num - critical_radius(t)) < 1e-4
    assert abs(G_num - cylinder_barrier(t)) < 1e-6
    r_zero = brentq(lambda r: nucleus_energy(r, t), 1.2 * r_num, 40.0)
    assert abs(r_zero - 2 * critical_radius(t)) < 1e-6

# threshold from whole films: crystalline against amorphous, per area
t_equal = brentq(lambda t: (crystal_face.sum() - drive * t)
                 - amorphous_face.sum(), 0.01, 10.0)
assert abs(t_equal - t_c) < 1e-9
radii = np.linspace(0.0, 50.0, 2001)
assert np.all(np.diff(nucleus_energy(radii, 0.95 * t_c)) > 0)
assert np.any(np.diff(nucleus_energy(radii, 1.05 * t_c)) < 0)

best = minimize_scalar(lambda t: numerical_maximum(t)[1],
                       bounds=(0.65, 3.0), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - 2 * t_c) < 1e-3
assert abs(best.fun - 4 * pi * gamma**2 * t_c / drive) < 1e-6

# ---------- general bodies of revolution, by quadrature ----------
nodes, weights = legendre.leggauss(60)


def body_energy(r, slope, r_low, r_high, height, cost_low, cost_high):
    dz = weights * height / 2
    side = 2 * pi * np.sum(dz * r * np.sqrt(1 + slope**2))
    volume = pi * np.sum(dz * r**2)
    return (gamma * side - drive * volume
            + pi * (cost_low * r_low**2 + cost_high * r_high**2))


def lowest_random_energy(t, count=4000):
    """Lowest energy among random bodies touching 0, 1 or 2 faces."""
    rng = np.random.default_rng(7)
    lowest = np.inf
    for _ in range(count):
        size = 10 ** rng.uniform(-1, 2)
        ripple = min(0.3 * size, 0.3)
        c1, c2 = ripple * rng.uniform(-1, 1, 2)
        low, high = rng.random(2) < 0.5
        fraction = rng.uniform(0.05, 0.999)
        height = t if (low and high) else t * fraction
        r = size + c1 * nodes + c2 * (1.5 * nodes**2 - 0.5)
        slope = (c1 + 3 * c2 * nodes) * 2 / height
        energy = body_energy(r, slope, size - c1 + c2, size + c1 + c2,
                             height, excess[0] if low else gamma,
                             excess[1] if high else gamma)
        lowest = min(lowest, energy)
    return lowest


assert np.all(excess <= gamma)
lowest_below = lowest_random_energy(0.95 * t_c)
lowest_above = lowest_random_energy(1.05 * t_c)
assert lowest_below > 0 and lowest_above < 0

# counterexample when one face costs more than a free wall
costly = 3.0
t_naive = (costly + excess[1]) / drive
t_true = (min(costly, gamma) + min(excess[1], gamma)) / drive
t_test, gap, wide = 0.8, 0.01, 100.0
flat = np.full_like(nodes, wide)
G_span = body_energy(flat, 0 * nodes, wide, wide, t_test,
                     costly, excess[1])
G_gap = body_energy(flat, 0 * nodes, wide, wide, t_test - gap,
                    gamma, excess[1])
assert t_true < t_test < t_naive and G_span > 0 and G_gap < 0

# ---------- free wall: sphere cut by both faces, at t = 2 t_c ----------
assert abs(thickness - 2 * t_c) < 1e-12
R = 2 * gamma / drive
m = excess / gamma
centre = R * m[0]
assert abs(R * m.sum() - thickness) < 1e-12
z = thickness * (nodes + 1) / 2
sphere_r = np.sqrt(R**2 - (z - centre)**2)
sphere_slope = -(z - centre) / sphere_r
foot = R * np.sqrt(1 - m**2)


def deformed_energy(c):
    r = sphere_r + legendre.legval(nodes, c)
    slope = (sphere_slope
             + legendre.legval(nodes, legendre.legder(c)) * 2 / thickness)
    return body_energy(r, slope, foot[0] + legendre.legval(-1.0, c),
                       foot[1] + legendre.legval(1.0, c),
                       thickness, excess[0], excess[1])


modes = 6
unit = np.eye(modes)
h = 1e-5
gradient = np.array([(deformed_energy(h * e) - deformed_energy(-h * e))
                     / (2 * h) for e in unit])
assert np.max(np.abs(gradient)) < 1e-4
h = 1e-4
hessian = np.array([[(deformed_energy(h * (a + b))
                      - deformed_energy(h * (a - b))
                      - deformed_energy(h * (b - a))
                      + deformed_energy(-h * (a + b))) / (4 * h * h)
                     for b in unit] for a in unit])
unstable = int(np.sum(np.linalg.eigvalsh(hessian) < 0))
assert unstable == 1
G_cut = pi * gamma * R**2 * np.sum(m - m**3 / 3)
assert abs(G_cut - deformed_energy(np.zeros(modes))) < 1e-8
G_cyl = cylinder_barrier(thickness)
assert G_cut < G_cyl

# ---------- nuclei that do not span the film ----------
G_sphere = 16 * pi * gamma**3 / (3 * drive**2)
G_cap = G_sphere * (1 + m)**2 * (2 - m) / 4


def cap_energy(radius, ratio, face_cost):
    """Sphere cut by one face; volume by quadrature."""
    height = radius * (1 + ratio)
    zz = height * (nodes + 1) / 2 - radius * ratio
    volume = np.sum(weights * height / 2 * pi * (radius**2 - zz**2))
    return (gamma * 2 * pi * radius * height - drive * volume
            + face_cost * pi * radius**2 * (1 - ratio**2))


for ratio, cost, formula in [(m[0], excess[0], G_cap[0]),
                             (m[1], excess[1], G_cap[1]),
                             (-1.0 + 2.0, gamma, G_sphere)]:
    top = minimize_scalar(lambda q: -cap_energy(q, ratio, cost),
                          bounds=(0.01, 3.0), method="bounded",
                          options={"xatol": 1e-9})
    assert abs(-top.fun - formula) < 1e-6
    assert abs(top.x - R) < 1e-4
cap_height = R * (1 + m)
assert np.all(cap_height > thickness) and 2 * R > thickness

# ---------- size of neglected effects (rough inputs) ----------
young, poisson = 200e9, 0.3              # Pa, none
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def strain_energy(strain):
    return young / (1 - poisson) * strain**2 / eV_per_nm3


def elastic_energy(normal, strain):
    trace = 2 * strain + normal
    return (lame / 2 * trace**2
            + shear * (2 * strain**2 + normal**2)) / eV_per_nm3


strains = (0.02, 0.03)
for strain in strains:
    relaxed = minimize_scalar(lambda q: elastic_energy(q, strain),
                              bounds=(-0.1, 0.1), method="bounded",
                              options={"xatol": 1e-10})
    assert abs(relaxed.fun - strain_energy(strain)) < 1e-6

hot, melting = 1300.0, 3000.0            # K
drive_hot = drive * (melting - hot) / (melting - temperature)

tolman = 0.1                             # nm
curved = minimize_scalar(
    lambda r: -(2 * pi * r * thickness * gamma * r / (r + tolman)
                - pi * r**2 * (drive * thickness - S)),
    bounds=(0.01, 5.0), method="bounded", options={"xatol": 1e-9})

metal_density = 28.0                     # metal atoms per nm^3
attempt = 1e13                           # per second
anneal = 60.0                            # seconds
sites = metal_density * thickness * 1e14
r_star = critical_radius(thickness)
atoms = metal_density * pi * r_star**2 * thickness


def nuclei(barrier):
    return sites * attempt * anneal * np.exp(-barrier / (kB * temperature))


# ---------- printed numbers ----------
print(f"driving force g = {drive:.2f} eV/nm^3")
print(f"wall energy gamma = {gamma:.2f} eV/nm^2")
print("amorphous face energies =", amorphous_face, "eV/nm^2")
print("crystal face energies =", crystal_face, "eV/nm^2")
print(f"s_1, s_2, S = {excess[0]:.2f}, {excess[1]:.2f}, {S:.2f} eV/nm^2")
print(f"film thickness t = {thickness:.2f} nm")
print(f"threshold t_c = {t_c:.3f} nm = {10 * t_c:.2f} angstrom")
print(f"largest t_c if each s_i <= gamma, 2 gamma/g = {2 * gamma / drive:.3f} nm")
print(f"net gain g t - S = {drive * thickness - S:.3f} eV/nm^2")
print(f"critical radius r* = {r_star:.3f} nm")
print(f"radius where G returns to zero = {2 * r_star:.3f} nm")
print(f"cylinder barrier G* = {G_cyl:.3f} eV = {G_cyl * const.e:.3e} J")
print(f"thickness of least cylinder barrier = {best.x:.3f} nm")
for t in (0.65, 0.7, 0.8, 1.0, 1.2, 1.5, 2.0):
    print(f"t = {t:.2f} nm: r* = {critical_radius(t):.3f} nm,"
          f" G* = {cylinder_barrier(t):.2f} eV")
print(f"random bodies, t = 0.95 t_c: lowest G = {lowest_below:.4f} eV")
print(f"random bodies, t = 1.05 t_c: lowest G = {lowest_above:.1f} eV")
print(f"costly face s_1 = {costly:.1f} eV/nm^2, test t = {t_test:.2f} nm")
print(f"  threshold without gap, with gap of zero thickness = {t_naive:.2f}, {t_true:.2f} nm")
print(f"  disc radius = {wide:.0f} nm, amorphous gap = {gap:.2f} nm")
print(f"  G spanning, with gap = {G_span:.0f}, {G_gap:.0f} eV")
print(f"cut sphere: R = {R:.3f} nm, barrier = {G_cut:.3f} eV")
print(f"  contact radii = {foot[0]:.3f}, {foot[1]:.3f} nm")
print(f"  unstable axisymmetric modes = {unstable}")
print(f"  cylinder excess over it = {100 * (G_cyl / G_cut - 1):.1f} %")
print(f"free sphere: diameter {2 * R:.2f} nm, barrier {G_sphere:.3f} eV")
for name, height, barrier in zip(("lower", "upper"), cap_height, G_cap):
    print(f"cap on {name} face: height {height:.2f} nm,"
          f" barrier {barrier:.3f} eV")
print(f"Young modulus = {young / 1e9:.0f} GPa, Poisson = {poisson:.1f}")
for strain in strains:
    w = strain_energy(strain)
    print(f"strain {100 * strain:.0f} %: energy {w:.2f} eV/nm^3,"
          f" t_c {S / (drive - w):.3f} nm,"
          f" G* {cylinder_barrier(thickness, drive - w):.1f} eV")
print(f"melting temperature in linear law for g = {melting:.0f} K")
print(f"at {hot:.0f} K: g = {drive_hot:.2f} eV/nm^3,"
      f" t_c = {S / drive_hot:.3f} nm")
print(f"  r* = {critical_radius(thickness, drive_hot):.2f} nm,"
      f" G* = {cylinder_barrier(thickness, drive_hot):.1f} eV")
print(f"wall-curvature length = {tolman:.1f} nm: G* = {-curved.fun:.2f} eV")
print(f"gamma 20 % larger: G* ="
      f" {cylinder_barrier(thickness, wall=1.2 * gamma):.2f} eV")
print(f"metal density = {metal_density:.0f} per nm^3")
print(f"metal atoms in critical cylinder = {atoms:.0f}")
print(f"kT at {temperature:.0f} K = {kB * temperature:.4f} eV")
print(f"G*/kT: cylinder {G_cyl / (kB * temperature):.1f},"
      f" cut sphere {G_cut / (kB * temperature):.1f}")
print(f"attempt rate = {attempt:.0e} per s, anneal = {anneal:.0f} s")
print(f"nuclei per cm^2, cylinder barrier = {nuclei(G_cyl):.1e}")
print(f"nuclei per cm^2, cut-sphere barrier = {nuclei(G_cut):.1e}")
print(f"gamma in other units = {gamma * eV_per_nm2:.3f} J/m^2")
print("all good")
```

Printed output:

```
driving force g = 5.00 eV/nm^3
wall energy gamma = 2.00 eV/nm^2
amorphous face energies = [3. 4.] eV/nm^2
crystal face energies = [4.6 5.4] eV/nm^2
s_1, s_2, S = 1.60, 1.40, 3.00 eV/nm^2
film thickness t = 1.20 nm
threshold t_c = 0.600 nm = 6.00 angstrom
largest t_c if each s_i <= gamma, 2 gamma/g = 0.800 nm
net gain g t - S = 3.000 eV/nm^2
critical radius r* = 0.800 nm
radius where G returns to zero = 1.600 nm
cylinder barrier G* = 6.032 eV = 9.664e-19 J
thickness of least cylinder barrier = 1.200 nm
t = 0.65 nm: r* = 5.200 nm, G* = 21.24 eV
t = 0.70 nm: r* = 2.800 nm, G* = 12.32 eV
t = 0.80 nm: r* = 1.600 nm, G* = 8.04 eV
t = 1.00 nm: r* = 1.000 nm, G* = 6.28 eV
t = 1.20 nm: r* = 0.800 nm, G* = 6.03 eV
t = 1.50 nm: r* = 0.667 nm, G* = 6.28 eV
t = 2.00 nm: r* = 0.571 nm, G* = 7.18 eV
random bodies, t = 0.95 t_c: lowest G = 0.1877 eV
random bodies, t = 1.05 t_c: lowest G = -3765.4 eV
costly face s_1 = 3.0 eV/nm^2, test t = 0.80 nm
  threshold without gap, with gap of zero thickness = 0.88, 0.68 nm
  disc radius = 100 nm, amorphous gap = 0.01 nm
  G spanning, with gap = 13572, -16286 eV
cut sphere: R = 0.800 nm, barrier = 4.886 eV
  contact radii = 0.480, 0.571 nm
  unstable axisymmetric modes = 1
  cylinder excess over it = 23.5 %
free sphere: diameter 1.60 nm, barrier 5.362 eV
cap on lower face: height 1.44 nm, barrier 5.212 eV
cap on upper face: height 1.36 nm, barrier 5.036 eV
Young modulus = 200 GPa, Poisson = 0.3
strain 2 %: energy 0.71 eV/nm^3, t_c 0.700 nm, G* 8.4 eV
strain 3 %: energy 1.60 eV/nm^3, t_c 0.884 nm, G* 16.8 eV
melting temperature in linear law for g = 3000 K
at 1300 K: g = 3.86 eV/nm^3, t_c = 0.776 nm
  r* = 1.47 nm, G* = 11.1 eV
wall-curvature length = 0.1 nm: G* = 4.69 eV
gamma 20 % larger: G* = 8.69 eV
metal density = 28 per nm^3
metal atoms in critical cylinder = 68
kT at 800 K = 0.0689 eV
G*/kT: cylinder 87.5, cut sphere 70.9
attempt rate = 1e+13 per s, anneal = 60 s
nuclei per cm^2, cylinder barrier = 2.0e-08
nuclei per cm^2, cut-sphere barrier = 3.4e-01
gamma in other units = 0.320 J/m^2
all good
```
